# Cross-polarized reflection and line tilt with incidence along the grating lines: a numerical check

```python
"""
Result under test: a grating uniform along y, lit in the yz plane, has no
specular cross-polarization if its profile is mirror symmetric in x.
Tilt of the lines gives r_ps = -r_sp, odd in tilt and, for the lines computed
here, nearly linear up to 3 deg; azimuth error of a
symmetric grating gives r_ps = +r_sp.  A = (r_ps-r_sp)/2, B = (r_ps+r_sp)/2.
Symbols: z points into the sample, time factor exp(-i w t), theta = incidence
angle, delta = azimuth error, tilt psi: walls follow x = z tan(psi).
Jones matrix J[out, in] with index 0 = p, 1 = s.  Lengths in nm.
H is scaled by the vacuum impedance, wave vectors by k0 = 2 pi / wavelength.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm

WAVELENGTH = 633.0
K0 = 2 * np.pi / WAVELENGTH
PITCH, WIDTH, HEIGHT = 90.0, 45.0, 100.0
N_RESIST, N_SILICON = 1.6, 3.88 + 0.02j
EPS_R, EPS_SI = N_RESIST**2, N_SILICON**2
THETA = np.radians(65.0)
DEG = np.pi / 180


def half_space(eps, kx, ky, direction):
    """Tangential fields (Ex,Ey,Hx,Hy) of plane waves with unit Ex or Ey."""
    kz = direction * np.sqrt(eps - kx**2 - ky**2 + 0j)
    d = np.diag
    one, zero = np.eye(len(kx)), np.zeros((len(kx), len(kx)))
    waves = np.block([[one, zero], [zero, one],
                      [d(-kx * ky / kz), d(-ky**2 / kz - kz)],
                      [d(kz + kx**2 / kz), d(kx * ky / kz)]])
    return waves, kz


def layer_modes(layer, pitch, orders, kx, ky):
    """Modes of a layer (thickness, width, centre, slope, eps_line, eps_gap)."""
    _, width, centre, slope, eps_line, eps_gap = layer
    n = len(orders)
    if width == 0:
        down, kz = half_space(eps_gap, kx, ky, 1)
        up, _ = half_space(eps_gap, kx, ky, -1)
        return np.hstack([down, up]), np.concatenate([kz, kz, -kz, -kz])
    diff = orders[:, None] - orders[None, :]
    fill = width / pitch
    shape = fill * np.sinc(diff * fill) * np.exp(-2j * np.pi * diff * centre / pitch)
    one = np.eye(n)
    eps = eps_gap * one + (eps_line - eps_gap) * shape
    inv_eps = one / eps_gap + (1 / eps_line - 1 / eps_gap) * shape
    a = np.linalg.inv(inv_eps)
    c = 1 + slope**2
    m_inv = np.linalg.inv((slope**2 * a + eps) / c)
    e1, e2, h1, h2 = np.split(np.eye(4 * n, dtype=complex), 4)
    kmat = np.diag(kx)
    # Field components along the slanted wall, eliminated from the system
    e3 = m_inv @ (slope * a @ e1 + ky * h1 - kmat @ h2)
    h3 = -ky * e1 + kmat @ e2 + slope * h1
    generator = np.vstack([h2 + kmat @ e3,
                           ky * e3 - (c * h1 - slope * h3),
                           kmat @ h3 - eps @ e2,
                           ky * h3 + a @ (c * e1 - slope * e3)])
    q, w = np.linalg.eig(generator)
    return w, q


def polarization_vectors(theta, delta):
    ct, st, cd, sd = np.cos(theta), np.sin(theta), np.cos(delta), np.sin(delta)
    s = np.array([cd, -sd, 0.0])
    return s, np.array([ct * sd, ct * cd, -st]), np.array([ct * sd, ct * cd, st])


def grating(layers, theta=THETA, delta=0.0, pitch=PITCH, eps_sub=EPS_SI, nmax=10):
    """Specular Jones matrix and zero-order transmitted power for p and s."""
    orders = np.arange(-nmax, nmax + 1)
    n = len(orders)
    kx0, ky = np.sin(theta) * np.sin(delta), np.sin(theta) * np.cos(delta)
    kx = kx0 + orders * WAVELENGTH / pitch
    s, p_in, p_out = polarization_vectors(theta, delta)
    inward, _ = half_space(1.0, kx, ky, 1)
    outward, _ = half_space(1.0, kx, ky, -1)
    below, _ = half_space(eps_sub, kx, ky, 1)
    start = np.zeros((2 * n, 2), complex)
    start[nmax] = [p_in[0], s[0]]
    start[n + nmax] = [p_in[1], s[1]]
    size = 4 * n * (len(layers) + 1)
    system = np.zeros((size, size), complex)
    rhs = np.zeros((size, 2), complex)
    system[:4 * n, :2 * n] = outward
    rhs[:4 * n] = -inward @ start
    for j, layer in enumerate(layers):
        w, q = layer_modes(layer, pitch, orders, kx, ky)
        # Each mode is normalized at the face where it is largest
        decays_down = q.imag >= 0
        phase = np.exp(1j * np.where(decays_down, q, -q) * K0 * layer[0])
        cols = slice(2 * n + 4 * n * j, 2 * n + 4 * n * (j + 1))
        system[4 * n * j:4 * n * (j + 1), cols] = -w * np.where(decays_down, 1, phase)
        system[4 * n * (j + 1):4 * n * (j + 2), cols] = w * np.where(decays_down, phase, 1)
    system[-4 * n:, -2 * n:] = -below
    sol = np.linalg.solve(system, rhs)
    ex, ey = sol[nmax], sol[n + nmax]
    ez = (kx0 * ex + ky * ey) / np.cos(theta)
    jones = np.array([p_out, s]) @ np.array([ex, ey, ez])
    f = (below @ sol[-2 * n:])[[nmax, n + nmax, 2 * n + nmax, 3 * n + nmax]]
    power = np.real(f[0] * f[3].conj() - f[1] * f[2].conj()) / np.cos(theta)
    return jones, power


def tilted(tilt_deg, width=WIDTH):
    return [(HEIGHT, width, 0.0, np.tan(tilt_deg * DEG), EPS_R, 1.0)]


def staircase(tilt_deg, taper, slices, offset=0.0):
    """Vertical slices; taper = growth of width per unit depth."""
    d = HEIGHT / slices
    z = (np.arange(slices) + 0.5) * d
    return [(d, WIDTH + taper * (zz - HEIGHT / 2),
             offset + np.tan(tilt_deg * DEG) * zz, 0.0, EPS_R, 1.0) for zz in z]


def split(jones):
    return (jones[0, 1] - jones[1, 0]) / 2, (jones[0, 1] + jones[1, 0]) / 2


def closed_form(tilt_deg, theta=THETA):
    """Long-wave first-order r_ps of tilted lines, half filled."""
    fill = WIDTH / PITCH
    eo = fill * EPS_R + 1 - fill
    ee = 1 / (fill / EPS_R + 1 - fill)
    eta = (eo - ee) * np.sin(tilt_deg * DEG) * np.cos(tilt_deg * DEG)
    st, ct, h = np.sin(theta), np.cos(theta), K0 * HEIGHT
    u, v, q2 = np.sqrt(ee - st**2), np.sqrt(eo - st**2), np.sqrt(EPS_SI - st**2)

    def amplitude(y0, y1, y2, q):
        rho, r01 = (y1 - y2) / (y1 + y2), (y0 - y1) / (y0 + y1)
        return 2 * y0 / (y0 + y1) / (1 + r01 * rho * np.exp(2j * q * h)), rho

    a, rs = amplitude(ct, u, q2, u)
    b, rp = amplitude(ct, v / eo, q2 / EPS_SI, v)

    def integral(k):
        return (np.exp(1j * k * h) - 1) / (1j * k)

    total = (integral(u + v) + rp * np.exp(2j * v * h) * integral(u - v)
             + rs * np.exp(2j * u * h) * integral(v - u)
             + rs * rp * np.exp(2j * (u + v) * h) * integral(-u - v))
    return 1j * eta * st / (2 * eo * ct) * a * b * total, eo, ee, eta


def uniform_tensor_slab(tilt_deg, eo, ee):
    """Exact 4x4 calculation for the rotated uniaxial tensor, delta = 0."""
    c, s = np.cos(tilt_deg * DEG), np.sin(tilt_deg * DEG)
    rot = np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])
    e = rot @ np.diag([ee, eo, eo]) @ rot.T
    ky, ct = np.sin(THETA), np.cos(THETA)
    ez = np.array([-e[2, 0], 0, ky, 0]) / e[2, 2]
    ex, ey, hx, hy = np.eye(4)
    gen = np.array([hy, ky * ez - hx, -e[1, 1] * ey,
                    -ky**2 * ex + e[0, 0] * ex + e[0, 2] * ez])
    transfer = expm(1j * K0 * HEIGHT * gen)
    zero = np.array([0.0])
    inward, outward = half_space(1, zero, ky, 1)[0], half_space(1, zero, ky, -1)[0]
    below = half_space(EPS_SI, zero, ky, 1)[0]
    start = np.array([[0, 1], [ct, 0]])
    sol = np.linalg.solve(np.hstack([transfer @ outward, -below]),
                          -transfer @ inward @ start)
    return np.array([sol[1] / ct, sol[0]])


def mueller_from_intensities(jones):
    """M11, M13, M31, M14, M41 from polarizer and analyser states."""
    m11 = np.sum(abs(jones)**2) / 2
    result = [m11]
    for phase in (1, 1j):
        plus, minus = np.array([1, phase]) / 2**0.5, np.array([1, -phase]) / 2**0.5
        result.append((np.sum(abs(jones @ plus)**2) - np.sum(abs(jones @ minus)**2)) / 2)
        result.append((np.sum(abs(plus.conj() @ jones)**2)
                       - np.sum(abs(minus.conj() @ jones)**2)) / 2)
    return result


def tilt_signal(jones):
    m11, m13, m31, m14, m41 = mueller_from_intensities(jones)
    return np.array([m13 - m31, m14 + m41]) / (2 * m11)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---- solver: energy balance with a lossless substrate
j_loss, t_loss = grating(tilted(5.0), delta=0.3, eps_sub=15.0)
balance = np.sum(abs(j_loss)**2, axis=0) + t_loss
assert np.allclose(balance, 1, atol=1e-7)

# ---- symmetric trapezoid, placed off the origin, absorbing substrate
trapezoid = staircase(0.0, 0.2, 4, offset=13.0)
j_sym, _ = grating(trapezoid)
sym_leak = max(abs(j_sym[0, 1]), abs(j_sym[1, 0]))
assert sym_leak < 1e-8
a_sym, b_sym = split(grating(trapezoid, delta=20 * DEG)[0])
assert abs(a_sym) < 1e-8 and abs(b_sym) > 1e-3

# ---- tilted lines: symmetry relations at finite angles
j1, _ = grating(tilted(1.0))
a1, b1 = split(j1)
assert abs(a1) > 1e-4 and abs(b1) < 1e-8
assert abs(grating(tilted(-1.0))[0][0, 1] + j1[0, 1]) < 1e-8
j_plus, _ = grating(tilted(5.0), delta=7 * DEG)
j_minus, _ = grating(tilted(5.0), delta=-7 * DEG)
j_mirror, _ = grating(tilted(-5.0), delta=-7 * DEG)
assert abs(j_plus[1, 0] + j_minus[0, 1]) < 1e-8
assert abs(j_plus[0, 1] + j_mirror[0, 1]) < 1e-8
assert abs(j_plus[0, 1] - j_minus[0, 1]) > 1e-4
j_normal, _ = grating(tilted(5.0), theta=0.0)
assert abs(j_normal[0, 1]) < 1e-8 and abs(j_normal[1, 0]) < 1e-8
small = [split(grating(tilted(5.0), theta=t * DEG)[0])[0] for t in (1, 2)]
assert abs(small[1] / small[0] - np.sin(2 * DEG) / np.sin(DEG)) < 0.02

# ---- slanted coordinates against vertical slices; other asymmetric shape
a_stairs = split(grating(staircase(1.0, 0.0, 16))[0])[0]
stairs_error = abs(a_stairs / a1 - 1)
assert stairs_error < 0.10   # finite slices and finite Fourier order
a_wall = split(grating(staircase(1.0, 2 * np.tan(DEG), 16))[0])[0]
wall_ratio = abs(a_wall / a_stairs)
assert abs(a_wall / a_stairs - 1) < 0.10

# ---- closed form against the exact tensor slab and the short-pitch grating
r_small, eps_o, eps_e, _ = closed_form(0.1)
j_slab = uniform_tensor_slab(0.1, eps_o, eps_e)
slab_error = abs(j_slab[0, 1] / r_small - 1)
assert slab_error < 1e-4
pitch_errors = []
for short_pitch in (40.0, 20.0, 10.0):
    j_short, _ = grating(tilted(0.1, short_pitch / 2), pitch=short_pitch)
    pitch_errors.append(abs(j_short[0, 1] / r_small - 1))
assert pitch_errors[2] < 0.7 * pitch_errors[1] < 0.7 * pitch_errors[0]
assert pitch_errors[2] < 0.10
r_long, _, _, eta1 = closed_form(1.0)

# ---- Mueller elements from intensities against the amplitude formulas
a_t, b_t = split(j_plus)
m11, m13, m31, m14, m41 = mueller_from_intensities(j_plus)
rpp, rss = j_plus[0, 0], j_plus[1, 1]
assert np.isclose((m13 - m31) / 2, np.real(a_t.conjugate() * (rpp - rss)), atol=1e-12)
assert np.isclose((m14 + m41) / 2, np.imag(a_t.conjugate() * (rpp + rss)), atol=1e-12)
assert np.isclose((m13 + m31) / 2, np.real(b_t.conjugate() * (rpp + rss)), atol=1e-12)
assert np.isclose((m14 - m41) / 2, np.imag(b_t.conjugate() * (rpp - rss)), atol=1e-12)

# ---- inversion with an azimuth error
gain = tilt_signal(j1)
true_tilt, azimuth_error = 0.6, 0.3
j_unknown, _ = grating(tilted(true_tilt), delta=azimuth_error * DEG)
found = tilt_signal(j_unknown) @ gain / (gain @ gain)
raw = mueller_from_intensities(j_unknown)
naive = np.array([raw[1], raw[3]]) / raw[0] @ gain / (gain @ gain)
assert abs(found - true_tilt) < 0.02

# ---- sizes of neglected effects
a3 = split(grating(tilted(3.0))[0])[0]
nonlinearity = abs(a3 / (3 * a1) - 1)
assert nonlinearity < 0.05
b_az = split(grating(tilted(0.0), delta=0.1 * DEG)[0])[1]
cone = 2.0
rim = [grating(tilted(1.0), theta=THETA + dt * DEG, delta=da * DEG / np.sin(THETA))[0]
       for dt, da in ((cone, 0), (-cone, 0), (0, cone), (0, -cone))]
rim_m = np.mean([mueller_from_intensities(j) for j in rim], axis=0)
cone_signal = np.array([rim_m[1] - rim_m[2], rim_m[3] + rim_m[4]]) / (2 * rim_m[0])
cone_change = np.linalg.norm(cone_signal - gain) / np.linalg.norm(gain)
j_cone_sym, _ = grating(tilted(0.0), delta=cone * DEG / np.sin(THETA))
underlayer = (30.0, 0.0, 0.0, 0.0, 1.0, 1.7**2)
a_under = split(grating(tilted(1.0) + [underlayer])[0])[0]
edge_rms, spot = 1.5, 20000.0
mean_direction = np.degrees(np.arctan(np.sqrt(2) * edge_rms / spot))
extinction, noise = 1e-5, 1e-4

show("Wavelength", WAVELENGTH, "nm")
energy = constants.h * constants.c / (WAVELENGTH * 1e-9) / constants.e
show("Photon energy", energy, "eV")
show("Pitch", PITCH, "nm")
show("Line width", WIDTH, "nm")
show("Line height", HEIGHT, "nm")
show("Resist index (rough)", N_RESIST)
print(f"Silicon index (rough): {N_SILICON:.2f}")
show("Incidence angle", np.degrees(THETA), "deg")
show("Energy balance error, lossless test", np.max(abs(balance - 1)), "", ".1e")
show("Symmetric trapezoid, largest cross amplitude", sym_leak, "", ".1e")
show("Symmetric trapezoid at 20 deg azimuth, |A|", abs(a_sym), "", ".1e")
show("Symmetric trapezoid at 20 deg azimuth, |B|", abs(b_sym))
show("Tilt 5 deg at normal incidence, |r_ps|", abs(j_normal[0, 1]), "", ".1e")
print(f"Tilt 1 deg, r_pp: {j1[0, 0]:.4f}")
print(f"Tilt 1 deg, r_ss: {j1[1, 1]:.4f}")
print(f"Tilt 1 deg, r_ps: {j1[0, 1]:.4e}")
print(f"Tilt 1 deg, r_sp: {j1[1, 0]:.4e}")
show("Tilt 1 deg, crossed reflectance |r_ps|^2", abs(j1[0, 1])**2, "", ".3e")
show("Staircase minus slanted solver, relative", 100 * stairs_error, "%", ".2f")
show("One leaning wall / tilted line, same midline, |A| ratio", wall_ratio)
show("Effective eps_o", eps_o)
show("Effective eps_e", eps_e)
show("eps_xz at 1 deg tilt", eta1)
print(f"Closed form r_ps at 1 deg tilt: {r_long:.4e}")
show("Closed form error against tensor slab, 0.1 deg tilt", slab_error, "", ".1e")
for short_pitch, err in zip((40, 20, 10), pitch_errors):
    show(f"Closed form error, pitch {short_pitch} nm", 100 * err, "%", ".2f")
show("Closed form error, pitch 90 nm", 100 * abs(r_long / j1[0, 1] - 1), "%", ".1f")
show("Signal (M13-M31)/(2 M11) at 1 deg tilt", gain[0], "", ".3e")
show("Signal (M14+M41)/(2 M11) at 1 deg tilt", gain[1], "", ".3e")
show("Inversion: true tilt", true_tilt, "deg")
show("Inversion: azimuth error", azimuth_error, "deg")
show("Inversion: tilt found with symmetry separation", found, "deg", ".4f")
show("Inversion: tilt found from M13 and M14 alone", naive, "deg", ".4f")
show("Assumed noise of each signal", noise, "", ".0e")
show("Tilt uncertainty from that noise", noise / np.linalg.norm(gain), "deg", ".3f")
show("Neglected: nonlinearity of A at 3 deg tilt", 100 * nonlinearity, "%", ".2f")
show("Neglected: |B| from 0.1 deg azimuth error", abs(b_az), "", ".3e")
show("Illumination cone half-angle", cone, "deg")
show("Neglected: cone-rim change of tilt signal", 100 * cone_change, "%", ".2f")
show("Untilted |r_ps|^2 at cone rim, in the ray's own s/p frame (not fixed polarizers)", abs(j_cone_sym[0, 1])**2, "", ".3e")
show("Assumed polarizer leakage (intensity, rough)", extinction, "", ".0e")
show("Leakage / crossed reflectance at 1 deg",
     extinction * abs(j1[1, 1])**2 / abs(j1[0, 1])**2, "", ".2f")
show("|A| with 30 nm underlayer of index 1.7 / without", abs(a_under / a1))
show("Edge roughness, rms (rough)", edge_rms, "nm")
show("Spot length along lines", spot / 1000, "um")
show("End-to-end direction error of a single edge from roughness", mean_direction, "deg", ".4f")
print("checks complete")
```

Printed output:

```
Wavelength: 633 nm
Photon energy: 1.959 eV
Pitch: 90 nm
Line width: 45 nm
Line height: 100 nm
Resist index (rough): 1.6
Silicon index (rough): 3.88+0.02j
Incidence angle: 65 deg
Energy balance error, lossless test: 6.7e-15
Symmetric trapezoid, largest cross amplitude: 8.9e-16
Symmetric trapezoid at 20 deg azimuth, |A|: 1.8e-15
Symmetric trapezoid at 20 deg azimuth, |B|: 0.02148
Tilt 5 deg at normal incidence, |r_ps|: 4.3e-16
Tilt 1 deg, r_pp: 0.2760-0.3242j
Tilt 1 deg, r_ss: -0.4058-0.5690j
Tilt 1 deg, r_ps: -3.2097e-04+1.2867e-03j
Tilt 1 deg, r_sp: 3.2097e-04-1.2867e-03j
Tilt 1 deg, crossed reflectance |r_ps|^2: 1.759e-06
Staircase minus slanted solver, relative: 5.66 %
One leaning wall / tilted line, same midline, |A| ratio: 0.9905
Effective eps_o: 1.78
Effective eps_e: 1.438
eps_xz at 1 deg tilt: 0.005964
Closed form r_ps at 1 deg tilt: -3.5101e-04+1.5330e-03j
Closed form error against tensor slab, 0.1 deg tilt: 9.8e-07
Closed form error, pitch 40 nm: 6.78 %
Closed form error, pitch 20 nm: 3.34 %
Closed form error, pitch 10 nm: 1.66 %
Closed form error, pitch 90 nm: 18.7 %
Signal (M13-M31)/(2 M11) at 1 deg tilt: 2.873e-04
Signal (M14+M41)/(2 M11) at 1 deg tilt: 1.355e-03
Inversion: true tilt: 0.6 deg
Inversion: azimuth error: 0.3 deg
Inversion: tilt found with symmetry separation: 0.6000 deg
Inversion: tilt found from M13 and M14 alone: 1.0789 deg
Assumed noise of each signal: 1e-04
Tilt uncertainty from that noise: 0.072 deg
Neglected: nonlinearity of A at 3 deg tilt: 0.05 %
Neglected: |B| from 0.1 deg azimuth error: 1.223e-04
Illumination cone half-angle: 2 deg
Neglected: cone-rim change of tilt signal: 0.48 %
Untilted |r_ps|^2 at cone rim, in the ray's own s/p frame (not fixed polarizers): 7.276e-06
Assumed polarizer leakage (intensity, rough): 1e-05
Leakage / crossed reflectance at 1 deg: 2.78
|A| with 30 nm underlayer of index 1.7 / without: 1.185
Edge roughness, rms (rough): 1.5 nm
Spot length along lines: 20 um
End-to-end direction error of a single edge from roughness: 0.0061 deg
checks complete
```
